# Ground-to-excited derivative couplings in TDDFT: transition density form and Pulay terms: a numerical check

```python
# Tested: ground-to-excited derivative coupling d = <Psi_0|d/dxi Psi_n>, xi = nuclear z coordinate.
# Chernyak-Mukamel (CM): d = (1/Om) int rho_0n dv/dxi, Om = E_n - E_0 (basis not moving).
# Send-Furche (SF), closed-shell singlet, spatial orbitals i,j occ / a vir, X.X - Y.Y = 1:
#   d = sqrt2 [ sum P_ia F'_ia - sum W_pq S'_pq + sum (X-Y)_ia SA_ia ],  P = (X+Y)/Om,
#   W_ia = eps_i P_ia + (X-Y)_ia/2,  W_jk = G_jk[2 P_sym],  F' = Fock derivative at fixed AO
#   density, G = linear Fock response to a total-density change, SR = <chi|d chi/dxi>,
#   S' = SR + SR^T, SA = (SR - SR^T)/2.  cx = 0: LDA (Slater+VWN5); cx = 1: Hartree-Fock.
# Internals in atomic units, output in SI. The xc grid is fixed in space.
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc, e as qe
from pyscf import gto, dft, lib
from pyscf.scf.hf import init_guess_by_minao
lib.num_threads(1)
a0 = pc['Bohr radius'][0]; Eh = pc['Hartree energy'][0]
au = lambda s: pc['atomic unit of ' + s][0]
XC = 'slater,vwn5'; r2 = np.sqrt(2.0)

def diatomic(a, b, r_m, basis):
    return gto.M(atom=[[a, (0, 0, 0)], [b, (0, 0, r_m / a0)]], unit='Bohr', basis=basis, verbose=0)
def moved(mol, A, dz):
    c = mol.atom_coords().copy(); c[A, 2] += dz
    return mol.set_geom_(c, unit='Bohr', inplace=False)
def hcore_fixed_basis(mol, A, dz):
    c = mol.atom_coords().copy(); c[A, 2] += dz
    h = mol.intor('int1e_kin')
    for k in range(mol.natm):
        with mol.with_rinv_origin(c[k]):
            h = h - mol.atom_charge(k) * mol.intor('int1e_rinv')
    return h
def dv_operator(mol, A):
    with mol.with_rinv_origin(mol.atom_coord(A)):
        m = -mol.atom_charge(A) * mol.intor('int1e_iprinv')[2]
    return m + m.T
def right_overlap(mol, A):
    p0, p1 = mol.aoslice_by_atom()[A, 2:]
    ip = mol.intor('int1e_ipovlp')[2]; SR = np.zeros_like(ip)
    SR[:, p0:p1] = -ip.T[:, p0:p1]
    return SR
def make_grid(mol, level):
    g = dft.gen_grid.Grids(mol); g.level = level; g.build()
    return g.coords, g.weights
def jk(eri, D, cx):
    v = np.einsum('mnkl,kl->mn', eri, D)
    return v - 0.5 * cx * np.einsum('mkln,kl->mn', eri, D) if cx else v

class Model:
    def __init__(s, mol, cx, grid):
        s.mol, s.cx, s.grid, s.no = mol, cx, grid, mol.nelectron // 2
        s.S = mol.intor('int1e_ovlp'); s.h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
        s.eri = mol.intor('int2e'); s.z = mol.intor('int1e_r')[2]
        if not cx: s.ao = dft.numint.eval_ao(mol, grid[0]); s.w = grid[1]
    def rho(s, D): return np.einsum('gm,gm->g', s.ao @ D, s.ao)
    def onmat(s, f): return s.ao.T @ (s.ao * (s.w * f)[:, None])
    def fock(s, D, h=None):
        F = (s.h if h is None else h) + jk(s.eri, D, s.cx)
        if not s.cx:
            r = np.maximum(s.rho(D.real), 0.0)
            F = F + s.onmat(np.ravel(dft.libxc.eval_xc(XC, r, spin=0, deriv=1)[1][0]))
        return F
    def scf(s, D, h=None):
        Fs, Es = [], []
        for it in range(150):
            F = s.fock(D, h); err = (F @ D @ s.S - s.S @ D @ F).ravel()
            done = it > 0 and abs(err).max() < 1e-11
            Fs = (Fs + [F])[-8:]; Es = (Es + [err])[-8:]
            if len(Fs) > 1 and not done:
                dE = np.array(Es[:-1]) - err; sc = np.linalg.norm(dE, axis=1) + 1e-300
                g = np.linalg.lstsq((dE / sc[:, None]).T, -err, rcond=1e-10)[0] / sc
                F = F + sum(gi * (Fi - F) for gi, Fi in zip(g, Fs[:-1]))
            eps, C = eigh(F, s.S); D = 2 * C[:, :s.no] @ C[:, :s.no].T
            if done: return eps, C, D
        raise RuntimeError('SCF not converged')
    def response(s):
        s.eps, C, s.D = s.scf(init_guess_by_minao(s.mol)); no = s.no
        s.Co, s.Cv = C[:, :no], C[:, no:]; nv = s.Cv.shape[1]; N = no * nv; s.sh = (no, nv)
        g = np.einsum('mnkl,mp,nq,kr,ls->pqrs', s.eri, C, C, C, C, optimize=True)
        ovov = g[:no, no:, :no, no:]
        k1 = g[:no, :no, no:, no:].transpose(0, 2, 1, 3).reshape(N, N)
        k2 = ovov.transpose(0, 3, 2, 1).reshape(N, N)
        de = np.diag((s.eps[None, no:] - s.eps[:no, None]).ravel())
        ApB = de + 4 * ovov.reshape(N, N) - s.cx * (k1 + k2); AmB = de - s.cx * (k1 - k2)
        if not s.cx:
            o = dft.libxc.eval_xc(XC, np.maximum(s.rho(s.D), 0.0), spin=0, deriv=2)
            s.vxc, s.fxc = np.ravel(o[1][0]), np.ravel(o[2][0])
            pr = ((s.ao @ s.Co)[:, :, None] * (s.ao @ s.Cv)[:, None, :]).reshape(-1, N)
            ApB = ApB + 4 * pr.T @ (pr * (s.w * s.fxc)[:, None])
        lam, V = eigh(AmB); rt = (V * np.sqrt(lam)) @ V.T; irt = (V / np.sqrt(lam)) @ V.T
        w2, T = eigh(rt @ ApB @ rt); Om = np.sqrt(w2)
        zia = s.ov(s.z).ravel(); XpY = rt @ T / np.sqrt(Om); XmY = irt @ T * np.sqrt(Om)
        mu = r2 * zia @ XpY; s.alpha = np.sum(2 * mu ** 2 / Om)
        n = np.argmax(abs(mu) > 1e-3); sg = np.sign(mu[n])
        s.Om, s.mu = Om[n], abs(mu[n])
        s.xpy, s.xmy = sg * XpY[:, n].reshape(s.sh), sg * XmY[:, n].reshape(s.sh)
        wt, Xt = eigh(0.5 * (ApB + AmB)); mt = zia @ Xt; n = np.argmax(abs(mt) > 1e-3)
        s.Om_tda, s.x_tda = wt[n], np.sign(mt[n]) * Xt[:, n].reshape(s.sh)
        s.ip1 = s.mol.intor('int2e_ip1')[2]
        return s
    def ov(s, M): return s.Co.T @ M @ s.Cv
    def G(s, M):
        v = jk(s.eri, M, s.cx)
        return v if s.cx else v + s.onmat(s.fxc * s.rho(M))
    def skeleton(s, A):
        mol = s.mol; p0, p1 = mol.aoslice_by_atom()[A, 2:]
        h1 = np.zeros_like(s.S)
        h1[p0:p1] = -(mol.intor('int1e_ipkin')[2] + mol.intor('int1e_ipnuc')[2])[p0:p1]
        g = np.zeros_like(s.eri); g[p0:p1] = -s.ip1[p0:p1]
        g = g + g.transpose(1, 0, 2, 3); g = g + g.transpose(2, 3, 0, 1)
        vx = np.zeros_like(s.S)
        if not s.cx:
            da = np.zeros_like(s.ao)
            da[:, p0:p1] = -dft.numint.eval_ao(mol, s.grid[0], deriv=1)[3][:, p0:p1]
            m = da.T @ (s.ao * (s.w * s.vxc)[:, None])
            vx = m + m.T + s.onmat(s.fxc * 2 * np.einsum('gm,gm->g', da @ s.D, s.ao))
        return [h1 + h1.T + dv_operator(mol, A), jk(g, s.D, s.cx), vx]
    def sf(s, A, parts=None, vec=None):
        xpy, xmy, Om = vec or (s.xpy, s.xmy, s.Om)
        parts = parts or s.skeleton(A); P = xpy / Om; SR = right_overlap(s.mol, A)
        Pao = s.Co @ P @ s.Cv.T; Woo = s.Co.T @ s.G(Pao + Pao.T) @ s.Co
        Wov = s.eps[:s.no, None] * P + 0.5 * xmy; S1 = SR + SR.T
        t = [r2 * np.sum(P * s.ov(f)) for f in parts]
        t.append(-r2 * (np.sum(Woo * (s.Co.T @ S1 @ s.Co)) + np.sum(Wov * s.ov(S1))))
        t.append(r2 * np.sum(xmy * s.ov(0.5 * (SR - SR.T))))
        return np.array(t)
    def cm(s, A): return r2 * np.sum(s.xpy * s.ov(dv_operator(s.mol, A))) / s.Om
    def tau_fd(s, A, dz=2e-4):
        M = []
        for sg in (1, -1):
            m = Model(moved(s.mol, A, sg * dz), s.cx, s.grid); C = m.scf(s.D)[1][:, :s.no]
            X = gto.intor_cross('int1e_ovlp', s.mol, m.mol) @ C
            M.append(s.Cv.T @ X @ np.linalg.inv(s.Co.T @ X))
        return ((M[0] - M[1]) / (2 * dz)).T
    def skeleton_in_span(s, A, dz=2e-5):
        M = np.linalg.solve(s.S, right_overlap(s.mol, A)); F = []
        for sg in (1, -1):
            T = np.eye(len(M)) + sg * dz * M
            F.append(T.T @ s.fock(T @ s.D @ T.T, hcore_fixed_basis(s.mol, A, sg * dz)) @ T)
        return (F[0] - F[1]) / (2 * dz)
    def amplitude(s, A, v, dt, nstep):
        def frame(t):
            m = Model(moved(s.mol, A, v * t), s.cx, s.grid)
            m.SR = right_overlap(m.mol, A); m.Si = np.linalg.inv(m.S); return m
        f = lambda m, C: -1j * (m.Si @ (m.fock(2 * C @ C.conj().T) - 1j * v * m.SR) @ C - C * s.eps[:s.no])
        C = s.Co.astype(complex); m0 = frame(0.0)
        for k in range(nstep):
            mh, m1 = frame((k + .5) * dt), frame((k + 1) * dt)
            k1 = f(m0, C); k2 = f(mh, C + .5 * dt * k1); k3 = f(mh, C + .5 * dt * k2); k4 = f(m1, C + dt * k3)
            C = C + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4); m0 = m1
        dP = C @ C.conj().T - 0.5 * m0.scf(s.D)[2]
        u = (s.Cv.T @ s.S @ dP @ s.S @ s.Co).T
        X, Y = 0.5 * (s.xpy + s.xmy), 0.5 * (s.xpy - s.xmy)
        return r2 * np.sum(X * u - Y * u.conj())
pm = lambda x: f'{x / a0:+.5e}'

# Full CI, H2, space-fixed basis: overlaps of eigenvectors against the CM formula
R_h2, R_lih = 0.74e-10, 1.60e-10
mol = diatomic('H', 'H', R_h2, 'cc-pvdz'); n = mol.nao
sv, sV = eigh(mol.intor('int1e_ovlp')); L = (sV / np.sqrt(sv)) @ sV.T; I = np.eye(n)
g = np.einsum('mnkl,mp,nq,kr,ls->prqs', mol.intor('int2e'), L, L, L, L, optimize=True).reshape(n * n, n * n)
swap = np.einsum('ps,qr->pqrs', I, I).reshape(n * n, n * n)
def fci(dz):
    h = L @ hcore_fixed_basis(mol, 1, dz) @ L   # penalty lifts the triplets out of the way
    return eigh(np.kron(h, I) + np.kron(I, h) + g + 10 * (np.eye(n * n) - swap))
E, V = fci(0.0); c0, c1 = V[:, 0], V[:, 1]
gam = 2 * c0.reshape(n, n) @ c1.reshape(n, n).T
sg = np.sign(np.sum(gam * (L @ mol.intor('int1e_r')[2] @ L))); c1 = sg * c1; gam = sg * gam
me = np.sum(gam * (L @ dv_operator(mol, 1) @ L)); d_cm = me / (E[1] - E[0]); ov = []
for dz in (1e-4, -1e-4):
    c = fci(dz)[1][:, 1]; ov.append(c0 @ c * np.sign(c1 @ c))
d_fd = (ov[0] - ov[1]) / 2e-4
assert abs(d_cm - d_fd) < 1e-6 and abs(d_cm) > 1e-2
print(f'H2 R = {R_h2:.2e} m, full CI, space-fixed cc-pVDZ, nucleus 2 moved along +z')
print(f'  Omega = {(E[1]-E[0])*Eh:.5e} J, <0|dH|n> = {me*au("force"):+.5e} N')
print(f'  d CM = {pm(d_cm)} 1/m, d finite difference = {pm(d_fd)} 1/m')

# LiH / cc-pVDZ worked example (Li at origin, H on +z)
mol = diatomic('Li', 'H', R_lih, 'cc-pvdz'); grid = make_grid(mol, 3)
print(f'LiH R = {R_lih:.2e} m, cc-pVDZ, {mol.nao} AOs, {len(grid[1])} grid points')
for cx, name in ((0, 'LDA'), (1, 'HF')):
    s = Model(mol, cx, grid).response(); fld = 2e-4
    zp, zm = [np.sum(s.scf(s.D, s.h + q * fld * s.z)[2] * s.z) for q in (1, -1)]
    al = -(zp - zm) / (2 * fld)
    assert abs(al / s.alpha - 1) < 2e-4          # limited by the cubic field response
    ap = au('electric polarizability')
    print(f'[{name}] Omega = {s.Om*Eh:.5e} J = {s.Om*Eh/qe:.4f} eV, <0|sum z|n> = {s.mu*a0:.5e} m')
    print(f'  X.X = {np.sum((s.xpy+s.xmy)**2)/4:.5f}, Y.Y = {np.sum((s.xpy-s.xmy)**2)/4:.5f}')
    print(f'  alpha_zz: states {s.alpha*ap:.5e}, finite field {al*ap:.5e} C^2 m^2/J')
    tot, cms = [], []
    for A, el in ((0, 'Li'), (1, 'H')):
        parts = s.skeleton(A); t = s.sf(A, parts); d = t.sum(); tau = s.tau_fd(A)
        dfd = -r2 * np.sum(s.xmy * tau); cm = s.cm(A)
        dspan = s.sf(A, [s.skeleton_in_span(A)]).sum()
        assert abs(d - dfd) < 2e-5               # step size and SCF threshold
        assert abs(dspan - cm) < 1e-6
        tot.append(d); cms.append(cm)
        if not cx:
            print(f'  {el}: h {pm(t[0])}, 2e {pm(t[1])}, xc {pm(t[2])} 1/m')
            print(f'  {el}: -W.S {pm(t[3])}, SA {pm(t[4])} 1/m')
            print(f'  {el}: int rho_0n dv = {cm*s.Om*au("force"):+.5e} N')
        print(f'  {el}: d SF = {pm(d)} 1/m = {d:+.5f} 1/bohr, finite diff. {pm(dfd)} 1/m')
        print(f'  {el}: d CM = {pm(cm)}, SF in-span {pm(dspan)}, net Pulay {pm(d-cm)} 1/m')
    t1 = -r2 * np.sum(s.x_tda * tau); t2 = s.sf(1, parts, (s.x_tda, s.x_tda, s.Om_tda)).sum()
    assert abs(t1 - t2) > 1e-4
    print(f'  TDA, H: Omega {s.Om_tda*Eh:.5e} J, -X.tau {pm(t1)}, SF form {pm(t2)} 1/m')
    vel = r2 * np.sum(s.xmy * s.ov(mol.intor('int1e_ipovlp')[2]))
    assert abs(sum(tot) - vel) < (1e-8 if cx else 1e-3)   # LDA: quadrature error of fixed grid
    print(f'  sum SF {pm(sum(tot))}, velocity form {pm(vel)} 1/m')
    print(f'  length form {pm(-s.Om*s.mu)}, acceleration (sum CM) {pm(sum(cms))} 1/m')

# Real-time propagation in the moving basis, H moved at +v and -v
mol = diatomic('Li', 'H', R_lih, '6-31g'); grid = make_grid(mol, 1)
v, dt, ns = 2.5e-4, 0.15, 40; T = dt * ns
print(f'LiH 6-31G dynamics: v = {v*au("velocity"):.2f} m/s, T = {T*au("time"):.5e} s')
for cx, name in ((0, 'LDA'), (1, 'HF')):
    s = Model(mol, cx, grid).response(); d = s.sf(1).sum()
    a = 0.5 * (s.amplitude(1, v, dt, ns) - s.amplitude(1, -v, dt, ns))
    ddyn = a / (-1j * v * (1 - np.exp(-1j * s.Om * T)) / s.Om)
    assert abs(ddyn - d) < 5e-4 * abs(d) + 1e-5  # third order in v
    print(f'  [{name}] Omega {s.Om*Eh:.5e} J, a_n(T) = {a.real:+.4e} {a.imag:+.4e}i')
    print(f'  [{name}] d dynamics {pm(ddyn.real)}, SF {pm(d)}, CM {pm(s.cm(1))} 1/m')

# Basis series, H2, LDA, nucleus 2
share = []
for b in ('6-31g', 'cc-pvdz', 'cc-pvtz'):
    mol = diatomic('H', 'H', R_h2, b); s = Model(mol, 0, make_grid(mol, 2)).response()
    t = s.sf(1); d = t.sum(); cm = s.cm(1); ln = -0.5 * s.Om * s.mu; share.append(abs(1 - cm / d))
    assert abs(t[-1] / d - 1) < 1e-2             # inversion symmetry leaves only the SA term
    print(f'H2 LDA {b}: Omega {s.Om*Eh:.5e} J, |Pulay/SF| = {share[-1]:.4f}')
    print(f'  SF {pm(d)}, SA {pm(t[-1])}, CM {pm(cm)}, length/2 {pm(ln)} 1/m')
assert share[-1] < share[0]
assert abs(ln / d - 1) < 0.1
print('verified')
```

It prints:

```
H2 R = 7.40e-11 m, full CI, space-fixed cc-pVDZ, nucleus 2 moved along +z
  Omega = 2.23066e-18 J, <0|dH|n> = -1.31700e-08 N
  d CM = -5.90411e+09 1/m, d finite difference = -5.90411e+09 1/m
LiH R = 1.60e-10 m, cc-pVDZ, 19 AOs, 23536 grid points
[LDA] Omega = 4.95804e-19 J = 3.0946 eV, <0|sum z|n> = 5.19624e-11 m
  X.X = 1.00519, Y.Y = 0.00519
  alpha_zz: states 4.46933e-40, finite field 4.46957e-40 C^2 m^2/J
  Li: h +1.17822e+09, 2e -6.69790e+08, xc -4.51738e+08 1/m
  Li: -W.S -7.34030e+08, SA -2.02686e+09 1/m
  Li: int rho_0n dv = -4.59571e-09 N
  Li: d SF = -2.70420e+09 1/m = -0.14310 1/bohr, finite diff. -2.70420e+09 1/m
  Li: d CM = -9.26921e+09, SF in-span -9.26921e+09, net Pulay +6.56501e+09 1/m
  H: h -1.17822e+09, 2e +6.69790e+08, xc +4.51727e+08 1/m
  H: -W.S +7.34030e+08, SA -4.16022e+08 1/m
  H: int rho_0n dv = +1.02358e-10 N
  H: d SF = +2.61303e+08 1/m = +0.01383 1/bohr, finite diff. +2.61304e+08 1/m
  H: d CM = +2.06449e+08, SF in-span +2.06449e+08, net Pulay +5.48541e+07 1/m
  TDA, H: Omega 5.06656e-19 J, -X.tau +3.08277e+08, SF form +5.11775e+08 1/m
  sum SF -2.44290e+09, velocity form -2.44289e+09 1/m
  length form -2.11026e+09, acceleration (sum CM) -9.06277e+09 1/m
[HF] Omega = 6.42285e-19 J = 4.0088 eV, <0|sum z|n> = 4.14654e-11 m
  X.X = 1.00297, Y.Y = 0.00297
  alpha_zz: states 2.91255e-40, finite field 2.91261e-40 C^2 m^2/J
  Li: d SF = -2.24702e+09 1/m = -0.11891 1/bohr, finite diff. -2.24702e+09 1/m
  Li: d CM = -6.54918e+09, SF in-span -6.54918e+09, net Pulay +4.30217e+09 1/m
  H: d SF = -3.58002e+08 1/m = -0.01894 1/bohr, finite diff. -3.58002e+08 1/m
  H: d CM = -3.76149e+08, SF in-span -3.76149e+08, net Pulay +1.81471e+07 1/m
  TDA, H: Omega 6.48242e-19 J, -X.tau -2.86482e+08, SF form -1.41302e+08 1/m
  sum SF -2.60502e+09, velocity form -2.60502e+09 1/m
  length form -2.18147e+09, acceleration (sum CM) -6.92533e+09 1/m
LiH 6-31G dynamics: v = 546.92 m/s, T = 1.45133e-16 s
  [LDA] Omega 5.32580e-19 J, a_n(T) = -7.1822e-06 +2.7567e-06i
  [LDA] d dynamics -9.91223e+07, SF -9.91226e+07, CM -1.31016e+09 1/m
  [HF] Omega 6.56885e-19 J, a_n(T) = -4.2525e-05 +2.0648e-05i
  [HF] d dynamics -6.16322e+08, SF -6.16323e+08, CM -1.74378e+09 1/m
H2 LDA 6-31g: Omega 2.32070e-18 J, |Pulay/SF| = 0.0562
  SF -6.35573e+09, SA -6.35573e+09, CM -6.71265e+09, length/2 -6.62327e+09 1/m
H2 LDA cc-pvdz: Omega 2.10280e-18 J, |Pulay/SF| = 0.0160
  SF -5.84854e+09, SA -5.84854e+09, CM -5.75493e+09, length/2 -5.67126e+09 1/m
H2 LDA cc-pvtz: Omega 2.00770e-18 J, |Pulay/SF| = 0.0155
  SF -5.24377e+09, SA -5.24377e+09, CM -5.32489e+09, length/2 -5.29673e+09 1/m
verified
```
